STUDENT: The activation energy for a sodium ion hopping through a silicate glass is written as a Coulomb term plus an elastic term. Why should two such different energies simply add?

LECTURER: Because of premises, so let us state them. A cation of radius r and charge q = ze is bound to an anion of radius r₀ and charge −z₀e, with z and z₀ positive. It rests in contact, so their centres are r + r₀ apart. Empty partner anions lie at spacing λ from the occupied one. Midway between two anions is a narrow passage, the doorway, whose relaxed radius r_D is smaller than r.

STUDENT: And the rest of the glass?

LECTURER: It enters in two ways. Electrically, it divides the Coulomb energy by a dimensionless constant γ. Mechanically, it is an isotropic, linear elastic medium of shear modulus G. I assume no coupling between the two responses, so their energies add at every position of the ion. I use SI units, and Coulomb energy is zero at infinite separation.

STUDENT: Then start with the Coulomb part.

LECTURER: Define

C = z z₀ e² / (4π ε₀ γ).

At distance y from the anion that holds it, the ion has energy −C/y. The attractive force is C/y², so moving the ion from contact to the midpoint costs

E_b = ∫ C/y² dy, from y = r + r₀ to y = λ/2
    = C [1/(r + r₀) − 2/λ].

This is positive if r + r₀ < λ/2, which I take as a premise. Beyond the midpoint the other anion is nearer and takes over as partner, so the energy falls again by symmetry.

STUDENT: I object. At the midpoint both anions are equally close. Why count one?

LECTURER: That is a premise: the energy is that of the nearest pair, and everything else is a constant background. Let us see what your choice does. Write d = r + r₀ and put the ion on the line between the anions. With both counted, the barrier becomes

C [1/d + 1/(λ − d) − 4/λ].

Subtract this from E_b:

C [2/λ − 1/(λ − d)] = C (λ − 2d) / [λ(λ − d)].

For d < λ/2 this is positive, so counting both anions lowers the barrier. The two prescriptions are different models, and the value of γ must belong to the one you use. I keep the nearest pair.

STUDENT: Fine. Now the doorway. I would model it as a spherical cavity.

LECTURER: Let me first take a cylindrical passage, and then we compare. Its relaxed radius is r_D and its length is L. The ion must widen it by s = r − r_D. I use plane strain: the displacement u is radial and depends on the distance ρ from the axis, with no axial strain. The strains are

ε_ρρ = du/dρ,  ε_θθ = u/ρ,  ε_zz = 0.

With Lamé constant Λ, Hooke's law gives σ_ij = Λ (tr ε) δ_ij + 2G ε_ij. Radial force balance is

dσ_ρρ/dρ + (σ_ρρ − σ_θθ)/ρ = 0.

Inserting the stresses gives

(Λ + 2G) d/dρ [du/dρ + u/ρ] = 0.

STUDENT: So the bracket is constant.

LECTURER: Yes. The bracket equals (1/ρ) d(ρu)/dρ, so integrating gives u = Aρ + B/ρ. The displacement vanishes far away, hence A = 0. At the wall u(r_D) = s, hence B = r_D s. The strains are then

ε_ρρ = −r_D s/ρ²,  ε_θθ = +r_D s/ρ².

Their sum is zero. The volume does not change locally, and Λ drops out of the energy.

STUDENT: That explains why the shear modulus appears and the bulk modulus does not.

LECTURER: Right. The energy density is G(ε_ρρ² + ε_θθ²) = 2G r_D² s²/ρ⁴. Integrating over the medium around the passage,

E_s = ∫ (2G r_D² s²/ρ⁴) 2πρL dρ, from ρ = r_D to ∞
    = 2πGL s².

STUDENT: Can you check that without the strain field?

LECTURER: Use the work done at the wall. At opening x the wall pressure is −σ_ρρ = 2Gx/r_D. It acts on the area 2πr_D L, taken at the relaxed radius as linear elasticity requires. The work is

∫ (2Gx/r_D)(2πr_D L) dx, from x = 0 to s, = 2πGL s².

The two results agree.

STUDENT: But your answer contains L, and the usual elastic term does not.

LECTURER: We need one more premise: the passage is as long as it is wide, L = 2r_D. I charge the doorway with the plane-strain energy of that length, leaving out end corrections. Then

E_s = 4πG r_D (r − r_D)².

STUDENT: And my sphere?

LECTURER: For a sphere the decaying solution is u = r_D² s/ρ². The radial strain is −2r_D² s/ρ³ and each of the two tangential strains is r_D² s/ρ³. The sum of their squares is 6r_D⁴ s²/ρ⁶, so

∫ (6G r_D⁴ s²/ρ⁶) 4πρ² dρ, from ρ = r_D to ∞, = 8πG r_D s².

That is twice the cylindrical result. The factor 4π therefore belongs to the short cylinder, and 8π to the sphere.

STUDENT: Do the Coulomb and elastic energies peak at the same place? Otherwise you cannot add the two maxima.

LECTURER: They do in this model. The Coulomb energy peaks at the midpoint. The passage is centred there, and I take its full opening energy to be needed when the ion's centre is there. Elsewhere the elastic energy is no larger. The highest point on the path, measured from the resting state, is therefore

E_a = z z₀ e²/(4π ε₀ γ) [1/(r + r₀) − 2/λ] + 4πG r_D (r − r_D)².

STUDENT: What if the ion is smaller than the doorway?

LECTURER: Then no opening is required, and the elastic term must be set to zero. The square would otherwise charge the ion for a doorway that is already wide enough.

STUDENT: How does this barrier get into the conductivity? I would have guessed a plain exponential for σ, not for σT.

LECTURER: Let n be the number of mobile ions per volume. They hop independently. Without a field, each leaves its anion at the total rate

Γ = ν exp(−E_a/kT),

where ν is independent of temperature and includes all exits. All exits have the same barrier. Now apply a uniform field F, and let θ be the angle between a hop and the field. I take the exits of every anion to be balanced: averaged over them, ⟨cos θ⟩ = 0 and ⟨cos² θ⟩ = 1/3 for any direction of the field. Six exits, two opposite ones along each of three perpendicular axes, meet this condition.

STUDENT: The field lowers the energy at the doorway. But measured from where? The ion rests beside the anion, not at its centre.

LECTURER: Good objection. Let the ion explore the whole contact shell of radius d in thermal equilibrium before it hops. Measured from the anion's centre, its field energy on the shell is −qFd cos θ′, where θ′ is its angle to the field. The shell average of exp(qFd cos θ′/kT) is sinh(b)/b with b = qFd/kT. This has no term linear in F. To first order, the anion's centre thus serves as the reference point. The doorway lies λ/2 away, so its energy changes by −qFλ cos θ/2.

STUDENT: So forward exits gain a Boltzmann factor.

LECTURER: Exactly that: the rate in direction θ is multiplied by exp(a cos θ), with a = qFλ/(2kT). Each hop moves the ion's host position by λ. The ion stays within a fixed distance of its host, so both have the same long-time drift velocity v. While the ion is held by a given anion, hops displace the host at the mean rate

λΓ ⟨cos θ exp(a cos θ)⟩,

averaged over the exits of that anion. For small a the exponential is 1 + a cos θ. Since the exits are balanced, the mean rate is λΓa/3 to first order. It is the same at every anion, so the times spent at the different anions do not matter, and

v = λΓa/3 = Γqλ²F/(6kT).

The current density is nqv = σF. Therefore

σT = (n q² λ² ν / 6k) exp(−E_a/kT).

STUDENT: So the factor 6 is 2 from the halfway point times 3 from the directions.

LECTURER: Yes. And the extra T comes from the field bias, which competes with kT. If you define an attempt frequency ν₁ for each of m equivalent exits, replace ν by mν₁. With all parameters independent of temperature, ln(σT) against 1/T is a straight line of slope −E_a/k.

STUDENT: Give me numbers for sodium in a sodium silicate glass.

LECTURER: Take a model film of such a glass between two metal plates on a silicon chip. The film is 1000 nm thick, the voltage is 0.1 V and the temperature is 400 K. The ion is Na⁺, so z = 1. All the following parameters are assumed for the model:

z₀ = 1, for a singly charged non-bridging oxygen
r = 0.10 nm, r₀ = 0.14 nm
r_D = 0.08 nm, λ = 0.8 nm
γ = 4, G = 30 GPa
n = 10²¹ cm⁻³, ν = 10¹³ s⁻¹

The conditions r + r₀ < λ/2 and r > r_D are met.

STUDENT: The wall is stretched by a fraction 0.250 of its radius. Is that still linear elasticity?

LECTURER: In this model it is, by premise: the linear law is assumed to hold up to that strain. Now the Coulomb part:

C = 0.360 eV nm
1/(r + r₀) − 2/λ = 1.67 nm⁻¹
E_b = 0.600 eV

The elastic part is E_s = 0.0753 eV, smaller than the Coulomb part. Together,

E_a = 0.675 eV.

STUDENT: With my spherical doorway?

LECTURER: The elastic part doubles, and the barrier becomes 0.751 eV.

STUDENT: And the current, with your doorway?

LECTURER: The hopping rate is Γ = 3.10 × 10⁴ s⁻¹, and the conductivity is

σ = 1.54 × 10⁻⁵ S/m.

For a uniform field F, the voltage divided by the thickness, the bias parameter is a = 0.00116. It is below one hundredth, in line with the first-order expansion. The ionic current density while the field is still uniform is σF = 1.54 A/m².